# Capillary Restoring Force and Natural Frequency of Flip-Chip Self-Alignment

A chip placed face down on a substrate, with a solder bump on every pad, is rarely placed perfectly. When the solder melts, the chip floats on small liquid columns. An offset stretches their surfaces, and surface tension pulls the chip back towards alignment. How strong is this pull for a small offset, and how fast does the chip swing? The answer depends on the shape of the liquid joint, which the weight of the chip helps to set.

## Setting and statement

Two equal, parallel, circular pads of radius \(a\) lie at \(z=0\) and \(z=h\). Liquid of fixed volume \(V\) and uniform surface tension \(\gamma\) wets both pads completely, and its contact lines are pinned at the pad edges. The wetted areas are then constant, so the variable part of the energy is \(E=\gamma A\), where \(A\) is the free surface area. The liquid adjusts quasi-statically, and gravity inside it is neglected.

With aligned pads the equilibrium surface is \(r=R(z)\), with \(R(0)=R(h)=a\), a single-valued profile with finite slope. It is assumed to be a nondegenerate stable minimum: every volume-preserving perturbation with fixed edges raises the energy at second order. Primes denote \(d/dz\), and \(q=\sqrt{1+R'^2}\).

**Theorem.** Let the upper pad be displaced sideways by \(x\) at fixed \(h\) and \(V\).

(a) The minimum energy is
\[
E(x)=E(0)+\tfrac12 kx^2+O(x^4),\qquad k=\frac{\pi\gamma}{I},\qquad I=\int_0^h\frac{q^3}{R}\,dz ,
\]
so the force on the upper pad is \(F=-kx+O(x^3)\).

(b) Let a level chip of mass \(M\) rest on \(N\) identical joints, free to move sideways and vertically without damping, and let its vertical equilibrium be stable. Its small lateral oscillation has frequency
\[
f_0=\frac{1}{2\pi}\sqrt{\frac{Nk}{M}},
\]
with \(k\) taken at the gap that carries the chip's weight.

## Lemma 1: equilibrium and axial tension

For a surface \(r(\theta,z)\) the area element is \(\sqrt{r^2(1+r_z^2)+r_\theta^2}\,d\theta\,dz\), and the volume is \(\int\!\!\int\frac12r^2\,d\theta\,dz\). With the liquid's excess pressure \(p\) as multiplier for the volume, equilibrium makes the integral of
\[
L=\gamma\sqrt{r^2(1+r_z^2)+r_\theta^2}-\tfrac12pr^2
\]
stationary.

**Lemma 1.** The profile obeys
\[
\frac{\gamma}{Rq}-\frac{\gamma R''}{q^3}=p, \tag{1}
\]
and \(T=2\pi\gamma R/q-p\pi R^2\) is independent of \(z\).

*Proof.* At \(r=R(z)\), \(L_r=\gamma q-pR\) and \(L_{r_z}=\gamma RR'/q\). Since \((R'/q)'=R''/q^3\), the Euler–Lagrange equation \(L_r=(L_{r_z})'\) reads
\[
\gamma q-pR=\gamma\frac{R'^2}{q}+\gamma\frac{RR''}{q^3}.
\]
With \(q-R'^2/q=1/q\), division by \(R\) gives (1). Using \((1/q)'=-R'R''/q^3\),
\[
T'=2\pi RR'\left[\frac{\gamma}{Rq}-\frac{\gamma R''}{q^3}-p\right]=0.\qquad\blacksquare
\]

\(T\) is the axial pull of the surface across a horizontal cut, less the push of the pressure. By virtual work \(T=\partial E/\partial h\). It is positive when the joint draws the pads together.

## Lemma 2: the second-order energy

**Lemma 2.** If the first-order displacement of the surface is \(\rho(z)\cos\theta\), with \(\rho(0)=0\) and \(\rho(h)=x\), the energy change at order \(x^2\) is
\[
E_2=\frac{\pi\gamma}{2}\int_0^h\frac{R}{q^3}\,\rho'^2\,dz. \tag{2}
\]

*Proof.* Write \(r=R+\eta\), where \(\eta\) contains \(\rho\cos\theta\) and terms of order \(x^2\), chosen so that the volume is conserved. At fixed volume the change in \(E\) equals the change in \(\int\!\!\int L\), with \(p\) held at its aligned value.

The part linear in \(\eta\) reduces, by the Euler–Lagrange equation, to an edge term. The edge of the displaced pad is
\[
r=x\cos\theta+\sqrt{a^2-x^2\sin^2\theta}
 =a+x\cos\theta-\frac{x^2\sin^2\theta}{2a}+O(x^4).
\]
The cosine integrates to zero and \(\int_0^{2\pi}\sin^2\theta\,d\theta=\pi\), so the linear part contributes
\[
\gamma\frac{aR'(h)}{q(h)}\left(-\frac{\pi x^2}{2a}\right)
=-\frac{\pi\gamma x^2}{2}\frac{R'(h)}{q(h)}. \tag{3}
\]

For the quadratic part the second derivatives of \(L\) at the aligned profile are
\[
L_{rr}=-p,\quad L_{rr_z}=\frac{\gamma R'}{q},\quad
L_{r_zr_z}=\frac{\gamma R}{q^3},\quad L_{r_\theta r_\theta}=\frac{\gamma}{Rq},
\]
and the other mixed ones vanish because \(r_\theta=0\) there. Integration over \(\theta\) gives
\[
\frac{\pi}{2}\int_0^h\left[\left(\frac{\gamma}{Rq}-p\right)\rho^2
+\frac{2\gamma R'}{q}\rho\rho'+\frac{\gamma R}{q^3}\rho'^2\right]dz .
\]
In the middle term,
\[
\frac{2\gamma R'}{q}\rho\rho'=\left(\frac{\gamma R'}{q}\rho^2\right)'-\frac{\gamma R''}{q^3}\rho^2 .
\]
The coefficient of \(\rho^2\) becomes \(\gamma/(Rq)-\gamma R''/q^3-p\), which is zero by (1). The total derivative leaves \(+\frac{\pi\gamma}{2}x^2R'(h)/q(h)\), which cancels (3). Only (2) remains. \(\blacksquare\)

The missing \(\rho^2\) term has a plain meaning: moving the whole joint sideways costs nothing. Only relative sliding of neighbouring slices does.

## Proof of the theorem

**Part (a).** Reflection in the plane \(x=0\) exchanges offsets \(x\) and \(-x\), so \(E\) is even in \(x\). Because the aligned minimum is nondegenerate, the minimising surface and its pressure vary smoothly with \(x\). The pressure is also even and has no first-order change. The linearised equations therefore separate into angular modes. Modes other than \(\cos\theta\) have zero edge displacement at first order, and nondegeneracy makes them vanish. Lemma 2 then applies.

Stationarity of (2) requires
\[
\frac{R}{q^3}\rho'=C .
\]
Integrating \(\rho'=Cq^3/R\) from pad to pad gives \(x=CI\). Inserting this into (2),
\[
E_2=\frac{\pi\gamma}{2}C^2\int_0^h\frac{q^3}{R}dz
=\frac{\pi\gamma}{2}\frac{x^2}{I^2}I=\frac12\frac{\pi\gamma}{I}x^2 .
\]
This is the stated \(k\), and \(F=-dE/dx\).

**Part (b).** With all joints displaced alike, the potential energy is \(U=NE(x,h)+Mgh\). Vertical equilibrium requires \(N\,\partial E/\partial h=-Mg\), or \(T=-Mg/N\): the joints are compressed. Let \(\delta\) be the change of gap from equilibrium and \(k_z=\partial^2E/\partial h^2>0\). Since \(E\) is even in \(x\), there is no term \(x\delta\), and
\[
U=U_0+\tfrac12Nkx^2+\tfrac12Nk_z\delta^2+\tfrac12N\frac{\partial k}{\partial h}x^2\delta+\dots
\]
The last term is cubic in small quantities. The linear equation is \(M\ddot x=-Nkx\), which gives \(f_0\). If the gap follows the offset quasi-statically, then \(\delta=-(\partial k/\partial h)x^2/(2k_z)\), which alters the energy only at order \(x^4\). \(\blacksquare\)

**Remark 1 (springs in series).** The slices act as springs in series, each with compliance \(q^3dz/(\pi\gamma R)\). Narrow slices and strongly sloping flanks are the compliant ones. If the slices are instead sheared in proportion to height, \(\rho=xz/h\), the surface is an admissible but generally unrelaxed trial shape, and (2) gives the upper bound
\[
k\le k_{\rm shear}=\frac{\pi\gamma}{h^2}\int_0^h\frac{R}{q^3}dz .
\]

**Remark 2 (link to axial tension).** From (1), \(RR''=q^2-pRq^3/\gamma\). Hence
\[
(z+RR')'=q^2+RR''=\frac{q^3}{R}\left(\frac{2R}{q}-\frac{pR^2}{\gamma}\right)=\frac{q^3}{R}\frac{T}{\pi\gamma}.
\]
Integration gives \(h+[RR']_0^h=T/k\). A compressed joint, \(T<0\), still has positive \(k\), because \(I>0\) for every profile. The identity then shows that the left side is negative too.

## Two shapes

**Cylinder.** With \(R=a\) and \(q=1\), \(I=h/a\), so
\[
k_{\rm cyl}=\frac{\pi\gamma a}{h}.
\]
Here \(p=\gamma/a\) and \(T=2\pi\gamma a-\pi\gamma a=\pi\gamma a>0\). A cylindrical joint pulls the chip down, so an external upward force must hold it. A freely resting chip does not sit on cylinders.

**Truncated sphere.** A weightless free chip has \(T=0\). A sphere of radius \(R_s\) has \(p=2\gamma/R_s\) and \(R/q=R^2/R_s\), so it satisfies this condition. Measure \(z\) from the mid-plane, so that \(R^2=R_s^2-z^2\) and \(q=R_s/R\). With \(s=z/R_s\), \(\mu=h/(2R_s)\) and \(R_s^2=a^2+h^2/4\),
\[
I=\int\frac{R_s^3}{R^4}dz=2\int_0^\mu\frac{ds}{(1-s^2)^2}
=\frac{\mu}{1-\mu^2}+\operatorname{artanh}\mu ,
\]
\[
k_{\rm sph}=\frac{\pi\gamma}{\mu/(1-\mu^2)+\operatorname{artanh}\mu}.
\]
For a flat joint, \(h\ll a\), the denominator tends to \(2\mu\approx h/a\), and the cylinder result returns.

## A GaAs chip on molten solder

Consider a GaAs chip of 2 mm × 2 mm × 0.2 mm on 16 joints in a 4 × 4 array of pitch 500 µm. The pad radius is 40 µm and each joint holds \(4.0\times10^5\) µm³. Rough values near 510 K are 0.5 N/m for the surface tension of a tin-based solder and 5.3 g/cm³ for the density of GaAs. The chip mass is \(5.3\times0.8=4.24\) mg, and each joint carries
\[
\frac{4.24\times10^{-6}\times9.81}{16}\ \text{N}=2.60\ \text{µN}.
\]
A cylindrical joint would pull down with 62.8 µN, so this chip is much closer to the weightless case.

For a sphere \(V=\pi(a^2h+h^3/6)\), which gives \(h=58.61\) µm and \(\mu=0.591\). Then
\[
k_{\rm sph}=\frac{\pi\times0.5}{0.908+0.679}=0.99\ \text{N/m}.
\]
The weight lowers the gap to 58.21 µm, and the integral over the loaded profile gives \(k=0.986\) N/m. The 16 joints together give 15.77 N/m, so
\[
\omega=\sqrt{\frac{15.77}{4.24\times10^{-6}}}=1929\ \text{rad/s},\qquad f_0=307\ \text{Hz}.
\]
The period is 3.3 ms. At 10 µm offset the linear restoring force is 158 µN, nearly four times the chip's weight of 42 µN.

The error of the cylinder formula depends on what is held fixed. At the loaded gap it gives 1.079 N/m and 321 Hz, which is 5% too high in frequency. At the given volume a true cylinder would have height \(V/(\pi a^2)=79.6\) µm and stiffness \(62.8/79.6=0.79\) N/m. That corresponds to 275 Hz, about 10% too low. The unrelaxed shear bound at the loaded gap is 1.054 N/m, 7% above \(k\).

The stiffness formula was tested against direct three-dimensional minimisation of the area at fixed volume. The gap was \(1.5a\), and the volumes were 0.8, 1, 1.375 and 1.5 times \(\pi a^2h\): a neck, a cylinder, a truncated sphere and a fuller barrel. The largest relative difference was \(5\times10^{-7}\). Coupled lateral and vertical motion, integrated on the minimised energy surface of the example with 0.8 µm amplitude, gave 0.99998 times the predicted frequency.

## Where the linear, undamped model ends

**Finite offset.** At 20 µm offset and fixed gap, the force is 0.950 of its linear value. If the gap is free and the chip is released from rest at 20 µm offset and the equilibrium gap, the first full cycle between midpoint crossings has 0.978 of the linear frequency. The joint softens, and the linear law remains a fair approximation even at half a pad radius, provided the contact lines stay pinned. Measured through the liquid, the angle between its surface and the pad plane is about 127° when the pads are aligned and reaches about 149° at 20 µm offset and fixed gap. In the free motion the gap swings between about 57 and 59 µm, and at the lowest gap the angle at 20 µm offset would be about 153°. If the surface around the pad is flush with it, its advancing contact angle must exceed the largest angle reached; otherwise solder spreads off the pad and the model no longer applies. Whether a given surround allows such angles must be checked for the actual materials.

**Rocking.** A displaced joint also exerts a moment. Let \(m\) be the moment of each pad on the liquid about the horizontal axis perpendicular to the offset, positive when it turns \(z\) towards \(x\). A half-turn about the parallel axis through the joint's centre maps the joint onto itself, so the two moments are equal. Torque balance about the lower pad centre, \(2m+hkx-xT=0\), gives \(m=-(kh-T)x/2\). Including this moment, the height of the chip's centre of mass and the vertical stiffness of the array, 6.69 N/m per joint, lowers the frequency to 305.5 Hz, a change of \(-0.5\%\). This estimate omits each joint's own resistance to tilt.

**Liquid inertia and pressure.** The solder has 1.1% of the chip's mass. Its capillary rate \(\sqrt{\gamma/(\rho_sa^3)}\), with rough density \(\rho_s=7\) g/cm³, is 17 times \(\omega\), which supports the quasi-static assumption. The hydrostatic pressure difference \(\rho_sgh\) is \(3\times10^{-4}\) of \(\gamma/a\).

**Damping and the real process.** The dimensions and material values describe a plausible small optoelectronic chip, not a particular product. At fixed joint shape \(f_0\propto\sqrt\gamma\), so a surface tension 10% higher raises the frequency by 4.9%. For a solder viscosity of about 2 mPa s, a viscous layer at the moving pad over liquid at rest gives a damping ratio of about \(6\times10^{-4}\), while slices that shear along with the relaxed surface give about \(2\times10^{-4}\). Only the order of magnitude is meaningful. Uniform shear of the air in the gap adds about \(1\times10^{-4}\). Liquid flux can damp the motion far more strongly, depending on its viscosity. If it fills the gap under the whole chip and shears uniformly, its drag coefficient is \(\eta S/h\), where \(\eta\) is its viscosity and \(S\) the chip area. Critical damping, \(\eta S/h=2M\omega\), occurs at
\[
\eta_c=\frac{2M\omega h}{S}\approx0.24\ \text{Pa s}.
\]
In this model the damped frequency is \(f_0\sqrt{1-(\eta/\eta_c)^2}\): at half the critical viscosity it is 13% below \(f_0\), and above \(\eta_c\) the chip returns without oscillating. The flux's inertia, its effect on \(\gamma\) and its own capillary pull on the chip are left out. The last can outweigh the chip. With a rough flux tension of 0.03 N/m, the pull along the chip's rim alone is about 240 µN, which lowers the gap to 56 µm and \(f_0\) to about 302 Hz. A fully wetting meniscus curved across the gap would pull with about 4 mN, more than the pinned joints can carry. With flux present, \(k\) must be taken at the gap that carries the total load.

The result also fails if a pad is only partly wetted, if a contact line moves, or if a solid oxide skin carries stress, because the energy is then no longer a constant tension times a free area between fixed circular edges at the pad rims.

## Computed results

```
Pad radius: 40 um
Joint volume: 4e+05 um^3
Number of joints: 16
Joint pitch: 500 um
Chip side: 2 mm
Chip thickness: 0.2 mm
GaAs density (rough): 5.3 g/cm^3
Solder surface tension (rough): 0.5 N/m
Liquid solder density (rough): 7 g/cm^3
Liquid solder viscosity (rough): 2 mPa s
Hot air viscosity (rough): 0.03 mPa s
Reflow temperature (rough): 510 K
Chip mass: 4.24 mg
Weight per joint: 2.599 uN
Cylinder pull per joint, pi gamma a: 62.83 uN
Gap without weight (sphere): 58.61 um
Sphere parameter mu: 0.591
Gap with weight: 58.21 um
Largest joint radius: 49.8 um
Liquid pressure excess: 20.41 kPa
Lateral stiffness per joint: 0.9856 N/m
Sphere stiffness per joint: 0.9896 N/m
Cylinder estimate at loaded gap: 1.079 N/m
Unrelaxed shear bound: 1.054 N/m
Vertical stiffness per joint: 6.686 N/m
Total lateral stiffness: 15.77 N/m
Linear restoring force at 10 um: 157.7 uN
Angular frequency: 1929 rad/s
Natural frequency: 306.9 Hz
Period: 3.258 ms
Frequency from sphere formula: 307.6 Hz
Frequency from cylinder estimate: 321.2 Hz
Vertical bounce frequency: 799.4 Hz
Worst stiffness error, four test shapes: 5e-07
Simulated/linear frequency, 0.8 um amplitude: 0.999979
Simulated/linear frequency, 20 um amplitude: 0.9781
True/linear force at 20 um, fixed gap: 0.9502
Frequency with rocking: 305.5 Hz
Rocking frequency change: -0.473 %
Solder mass / chip mass: 0.0106
Internal capillary rate / chip rate: 17.3
Viscous layer depth in solder: 17.2 um
Damping ratio from solder (estimate): 0.00057
Damping ratio from air (estimate): 0.00013
Flux viscosity for critical damping: 0.24 Pa s
Hydrostatic/capillary pressure ratio: 0.00032
Frequency change for +10% tension: 4.9 %
```
